# The PAW Fock Operator on a Pseudo Orbital, Derived Two Ways: verification in Python

```python
# PAW Fock operator on a pseudo orbital (Hartree units, one spin channel).
# Result under test, with P^n_i=<p_i|ps_n>, v_mn = potential of ps_m^* ps_n + nhat_mn,
# nhat_mn = sum_kl conj(P^m_k) P^n_l Q_kl, Q_ij = sum_LM q_ij^LM g_L Y_LM:
#   Vx ps_n = - sum_m f_m v_mn ps_m                          (local)
#             - sum_m f_m sum_ij p_i [int Q_ij v_mn] P^m_j   (projector)
#             - sum_ijkl p_i dK_ijkl rho_jk P^n_l            (one-centre)
# rho_jk = sum_m f_m P^m_j conj(P^m_k); dK = (ae ae|ae ae) - (ps ps+Q|ps ps+Q) in the sphere.
# ae/ps: all-electron/pseudo partial waves, p: projectors, T = 1 + sum (ae-ps)<p|.
# References: finite differences of the PAW energy, all-electron grid exchange, pyscf K.
import numpy as np
from math import factorial, perm, pi, sqrt
from numpy.polynomial import legendre as leg
from scipy.special import lpmv
from scipy.constants import physical_constants
from pyscf import gto, scf

HA_EV = physical_constants['Hartree energy in eV'][0]
rc, LMAX, nn = 1.3, 4, 18
# radial Gauss-Legendre panels (rc is an edge) with cumulative integration matrix
edges = [0.0] + [1e-3 * 2**k for k in range(10)] + [0.9, rc, 1.8, 2.5, 3.5, 5.0, 7.0, 9.5, 12.0]
x, wx = leg.leggauss(nn)
Vinv = np.linalg.inv(leg.legvander(x, nn - 1))
S = np.array([leg.legval(x, leg.legint(np.eye(nn)[k], lbnd=-1)) for k in range(nn)]).T @ Vinv
npan = len(edges) - 1
half = np.diff(edges) / 2
r = np.concatenate([edges[k] + half[k] * (x + 1) for k in range(npan)])
w = np.concatenate([half[k] * wx for k in range(npan)])
Nr = len(r)
A = np.zeros((Nr, Nr))
for k in range(npan):
    A[k*nn:(k+1)*nn, :k*nn] = w[:k*nn]
    A[k*nn:(k+1)*nn, k*nn:(k+1)*nn] = half[k] * S
Kern = [4*pi/(2*L+1) * (r[:, None]**(-L-1.0) * A * r**(L+2.0)
        + r[:, None]**L * (w - A) * r**(1.0-L)) for L in range(LMAX + 1)]
KernC = [k.astype(complex) for k in Kern]
ins = (r < rc).astype(float)
wr = w * r**2
# angular grid and real spherical harmonics
ct, wt = leg.leggauss(6)
ct, ph = np.repeat(ct, 12), np.tile(2*pi*np.arange(12)/12, 6)
wa = np.repeat(wt, 12) * 2*pi/12
Y, Lof = [], []
for l in range(LMAX + 1):
    for m in range(-l, l + 1):
        a = abs(m)
        c = sqrt((2*l+1)/(4*pi)*factorial(l-a)/factorial(l+a)) * lpmv(a, l, ct)
        Y.append(c if m == 0 else sqrt(2)*c*(np.cos(a*ph) if m > 0 else np.sin(a*ph)))
        Lof.append(l)
Y, Lof = np.array(Y), np.array(Lof)
Yw = (Y * wa).T
assert np.allclose(Y @ Yw, np.eye(len(Y)), atol=1e-12)

def pot_lm(rho):
    out = np.empty(rho.shape, complex)
    for L in range(LMAX + 1):
        out[:, L*L:(L+1)**2] = KernC[L] @ rho[:, L*L:(L+1)**2]
    return out
def inner(a, b): return np.sum(wr[:, None] * wa * np.conj(a) * b)
def self_coul(rho): return np.sum(wr[:, None] * np.conj(rho) * pot_lm(rho)).real
def norm(a): return sqrt(inner(a, a).real)

# Ne atom, RHF/cc-pVQZ; radial parts of the orbitals
mol = gto.M(atom='Ne 0 0 0', basis='cc-pvqz', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-11; mf.kernel()
st = np.sqrt(1 - ct**2)
dirs = np.stack([st*np.cos(ph), st*np.sin(ph), ct], 1)
mo = mol.eval_gto('GTOval_sph', (r[:, None, None]*dirs).reshape(-1, 3)) @ mf.mo_coeff
Clm = np.einsum('rak,al->krl', mo.reshape(Nr, len(wa), -1), Yw[:, :9])
wt_lm = np.einsum('r,krl->kl', wr, Clm**2)
byl = [[k for k in range(len(Clm)) if wt_lm[k, l*l:(l+1)**2].sum() > 0.99] for l in range(3)]
def radial(k):
    j = np.argmax(wt_lm[k]); R = Clm[k][:, j] / sqrt(wt_lm[k, j]); s = np.sign(R[nn])
    return R * s, s
chan = [(0, byl[0][1]), (0, byl[0][2]), (1, byl[1][0]), (1, byl[1][3]), (2, byl[2][0])]
Rae = [radial(k)[0] for l, k in chan]
kp = edges.index(rc)
Rps = []
for (l, k), R in zip(chan, Rae):
    c = Vinv @ R[kp*nn:(kp+1)*nn]
    der = [leg.legval(-1.0, leg.legder(c, d) if d else c) / half[kp]**d for d in range(4)]
    M = np.array([[perm(l+2*j, d) * rc**(l+2*j-d) for j in range(4)] for d in range(4)])
    co = np.linalg.solve(M, der)
    Rps.append(np.where(r < rc, sum(co[j]*r**(l+2*j) for j in range(4)), R))
cut = ins * (1 - (r/rc)**2)
idx = [(c, l*l + m) for c, (l, k) in enumerate(chan) for m in range(2*l+1)]
lm = [j for c, j in idx]; n = len(idx)
RA = np.array([Rae[c] for c, j in idx]); RP = np.array([Rps[c] for c, j in idx])
ae = RA[:, :, None] * Y[lm][:, None, :]
ps = RP[:, :, None] * Y[lm][:, None, :]
trial = ps * (cut**2)[None, :, None]
W = wr[:, None] * wa
B = (trial*W).reshape(n, -1) @ ps.reshape(n, -1).T
pj = np.tensordot(np.linalg.inv(B), trial, 1)
pjW = (pj*W).reshape(n, -1)
def proj(f): return pjW @ f.ravel()
def T(f): return f + np.tensordot(proj(f), ae - ps, 1)
assert np.allclose(np.array([proj(p) for p in ps]), np.eye(n), atol=1e-9)
G = np.einsum('La,ia,ja->Lij', Y*wa, Y[lm], Y[lm])
pairA = G[:, None] * np.einsum('ir,jr->rij', RA, RA)[None]
pairP = G[:, None] * np.einsum('ir,jr->rij', RP, RP)[None]
rL = r[:, None]**Lof

def tensor(pair):
    p = pair.reshape(len(Lof), Nr, n*n)
    v = np.array([Kern[Lof[a]] @ p[a] for a in range(len(Lof))])
    return ((p*wr[None, :, None]).reshape(-1, n*n).T @ v.reshape(-1, n*n)).reshape(n, n, n, n)
def dataset(power, Lc, mask=ins):
    g = rL * (cut**power)[:, None]
    g = g / np.sum(wr[:, None]*rL*g, 0) * (Lof <= Lc)
    q = np.einsum('rL,Lrij->Lij', wr[:, None]*rL, pairA - pairP)
    mk = mask[None, :, None, None]
    K1 = tensor(pairA*mk); K1t = tensor(pairP*mk + g.T[:, :, None, None]*q[:, None])
    return dict(g=g, q=q, K1=K1, K1t=K1t, dK=K1 - K1t)
def fock_parts(occ, f, chi, ds):
    Pc = proj(chi); loc = 0; cp = 0; rho = 0
    for fm, o in zip(f, occ):
        Pm = proj(o)
        v = pot_lm((np.conj(o)*chi) @ Yw + ds['g']*np.einsum('k,l,Lkl->L', Pm.conj(), Pc, ds['q']))
        loc = loc - fm * (v @ Y) * o
        D = np.einsum('Lij,L->ij', ds['q'], np.sum(wr[:, None]*ds['g']*v, 0))
        cp = cp - fm * D @ Pm
        rho = rho + fm * np.outer(Pm, Pm.conj())
    c1 = -np.einsum('ijkl,jk,l->i', ds['dK'], rho, Pc)
    return loc, np.tensordot(cp, pj, 1), np.tensordot(c1, pj, 1)
def elem(bra, occ, f, ket, ds): return np.array([inner(bra, t) for t in fock_parts(occ, f, ket, ds)])
def fock_ae(occ, f, chi):
    return -sum(fm * (pot_lm((np.conj(o)*chi) @ Yw) @ Y) * o for fm, o in zip(f, occ))
def onec(o, waves): return np.tensordot(proj(o), waves, 1) * ins[:, None]
def energy_paw(orbs, f, g):
    # densities and compensation moments built on the grid, no q or dK tensors
    a1 = [onec(o, ae) for o in orbs]; p1 = [onec(o, ps) for o in orbs]; E = 0
    for a in range(len(f)):
        for b in range(len(f)):
            n1 = (a1[a].conj()*a1[b]) @ Yw; t1 = (p1[a].conj()*p1[b]) @ Yw
            nh = g * np.sum(wr[:, None]*rL*(n1 - t1), 0)
            nt = (orbs[a].conj()*orbs[b]) @ Yw
            E -= 0.5*f[a]*f[b]*(self_coul(nt + nh) + self_coul(n1) - self_coul(t1 + nh))
    return E

ds, ds2, ds0 = dataset(3, 4), dataset(1, 4), dataset(3, 0)
ext = abs(dataset(3, 4, np.ones(Nr))['dK'] - ds['dK']).max()
assert ext < 1e-8 and abs(ds['dK']).max() > 1e-2
# complex random test functions: span part + tail outside rc (+ off-span part eta)
rng = np.random.default_rng(7)
def cz(k): return rng.normal(size=k) + 1j*rng.normal(size=k)
tail = (1 - ins) * (r - rc)**2 * np.exp(-0.6*(r - rc)**2)
def span_fun():
    f = np.tensordot(cz(n), ps, 1) + tail[:, None]*(cz(9) @ Y[:9])
    return f / norm(T(f))
def off_fun():
    f = ((cut**2*np.cos(4*r))[:, None] * rL[:, :9] * cz(9)) @ Y[:9]
    return f / norm(f)
f = [1.0, 0.7, 0.35]
base = [span_fun() for _ in range(5)]; eta = [off_fun() for _ in range(5)]
def mixed(lam): return [b + lam*e for b, e in zip(base, eta)]
def gap(lam, d):
    u = mixed(lam)
    ref = inner(T(u[3]), fock_ae([T(o) for o in u[:3]], f, T(u[4])))
    return abs(elem(u[3], u[:3], f, u[4], d).sum() - ref), abs(ref)
# gradient of the energy, off span; the five-point stencil is exact for a quartic
u = mixed(0.3); occ, chi = u[:3], u[3]; h = 0.05
def dE(d):
    e = lambda t: energy_paw([occ[0], occ[1] + t*d, occ[2]], f, ds['g'])
    return (8*(e(h) - e(-h)) - (e(2*h) - e(-2*h))) / (12*h)
fd = (dE(chi) - 1j*dE(-1j*chi)*(-1)*(-1)) / (2*f[1])
parts = elem(chi, occ, f, occ[1], ds)
# d/dt along chi is 2f Re<chi|V>, along -i*chi it is 2f Re(i<chi|V>) = -2f Im<chi|V>
err_fd = abs(fd - parts.sum())
assert err_fd < 1e-8*max(1, abs(fd)) and min(abs(parts)) > 1e-4
Eh = 0.5*sum(f[k]*elem(occ[k], occ, f, occ[k], ds).sum() for k in range(3))
assert abs(Eh - energy_paw(occ, f, ds['g'])) < 1e-8*max(1, abs(Eh))
herm = abs(elem(u[3], occ, f, u[4], ds).sum() - np.conj(elem(u[4], occ, f, u[3], ds).sum()))
assert herm < 1e-8
g_in, size = gap(0.0, ds); g_in2 = gap(0.0, ds2)[0]; g_L0 = gap(0.0, ds0)[0]
assert g_in < 1e-8 and g_in2 < 1e-8 and g_L0 > 1e-5
ratio = gap(2e-3, ds)[0] / gap(1e-3, ds)[0]
assert abs(ratio - 2) < 0.03
shape_off = abs(elem(u[3], occ, f, u[4], ds).sum() - elem(u[3], occ, f, u[4], ds2).sum())
assert shape_off > 1e-6
Vae = fock_ae([T(o) for o in base[:3]], f, T(base[4]))
TVT = Vae + np.tensordot([inner(d, Vae) for d in ae - ps], pj, 1)
diff = sum(fock_parts(base[:3], f, base[4], ds)) - TVT
d_out, d_in = abs(diff[r > rc]).max(), norm(diff*ins[:, None])
assert d_out < 1e-9 and d_in > 1e-3
def v_outside(d):
    a, b = base[0], base[1]
    dl = (onec(a, ae).conj()*onec(b, ae) - onec(a, ps).conj()*onec(b, ps)) @ Yw
    dl = dl - d['g']*np.einsum('k,l,Lkl->L', proj(a).conj(), proj(b), d['q'])
    return abs((pot_lm(dl) @ Y)[r > rc]).max()
assert v_outside(ds) < 1e-10 and v_outside(ds0) > 1e-5

print("Model tests (complex orbitals, f = 1, 0.7, 0.35)")
print(f"finite-difference element {fd.real:.8f}{fd.imag:+.8f}i Ha, error {err_fd:.1e} Ha")
print(f"hermiticity defect {herm:.1e} Ha; dK change on extending past rc {ext:.1e} Ha")
print(f"in span: |element| {size:.6f} Ha, gap to T+VT {g_in:.1e} Ha, L=0 only {g_L0:.2e} Ha")
print(f"off span: gap at amplitude 0.3 {gap(0.3, ds)[0]:.3e} Ha, gap(2e-3)/gap(1e-3) {ratio:.4f}")
print(f"off span: change with shape g {shape_off:.3e} Ha")
print(f"function difference: max outside {d_out:.1e}, norm inside {d_in:.4f} (a.u.)")
print(f"max potential of delta outside: all L {v_outside(ds):.1e} Ha, L=0 {v_outside(ds0):.2e} Ha")

# worked example: Ne valence exchange, one spin channel
print(f"Ne RHF/cc-pVQZ total energy {mf.e_tot:.6f} Ha; rc {rc} bohr; partial waves {n}")
print("partial-wave orbital energies s,s',p,p',d (Ha): "
      + " ".join(f"{mf.mo_energy[k]:.4f}" for l, k in chan))
C = mf.mo_coeff
Kv = C.T @ mf.get_k(mol, C[:, 1:5] @ C[:, 1:5].T) @ C
Kc = C.T @ mf.get_k(mol, C[:, :1] @ C[:, :1].T) @ C
val = [ps[0], ps[2], ps[3], ps[4]]; one = [1.0]*4
pp = elem(ps[0], [ps[0]], [1.0], ps[0], ds).real
print(f"2s-2s pair: pseudo norm {inner(ps[0], ps[0]):.6f} e, compensation charge {sqrt(4*pi)*ds['q'][0,0,0]:.6f} e")
print(f"2s-2s pair: q00 {ds['q'][0,0,0]:.6f}, local {pp[0]:.6f} Ha, D {-pp[1]:.6f} Ha")
print(f"2s-2s pair: K1 {ds['K1'][0,0,0,0]:.6f} Ha, K1~ {ds['K1t'][0,0,0,0]:.6f} Ha, sum of parts {pp.sum():.6f} Ha")
ks, ks2, kpp, kd = chan[0][1], chan[1][1], chan[2][1], chan[4][1]
sg = radial(ks)[1]*radial(ks2)[1]
cases = [("<2s|2s>", 0, 0, ks, ks, 1), ("<2p|2p>", 3, 3, kpp, kpp, 1),
         ("<d|d>", 10, 10, kd, kd, 1), ("<s'|2s>", 1, 0, ks2, ks, sg)]
core = radial(byl[0][0])[0][:, None] * Y[0]
m3 = ins[:, None]
diag = {}
for name, i, j, a, b, s in cases:
    ref = -s*Kv[a, b]
    for tag, d in (("g~cut^3", ds), ("g~cut^1", ds2), ("L=0 only", ds0)):
        e = elem(ps[i], val, one, ps[j], d).real
        print(f"{name} {tag}: local {e[0]:.6f} proj {e[1]:.6f} 1c {e[2]:.6f} sum {e.sum():.6f} Ha")
        if d is not ds0: assert abs(e.sum() - ref) < 1e-7
        if d is ds: diag[name] = e
    full = inner(ae[i], fock_ae([core], [1.0], ae[j])).real
    sph = inner(ae[i]*m3, fock_ae([core*m3], [1.0], ae[j]*m3)).real
    assert abs(full + s*Kc[a, b]) < 1e-7
    # the sphere value misses the small Hartree-Fock tail of the 1s orbital beyond rc
    assert abs(sph + s*Kc[a, b]) < 5e-4
    print(f"{name} pyscf valence {ref:.6f} Ha; core: sphere {sph:.6f}, pyscf {-s*Kc[a,b]:.6f} Ha")
print(f"1s norm beyond rc {inner(core*(1-m3), core*(1-m3)):.2e} e")
Eparts = diag["<2s|2s>"] + 3*diag["<2p|2p>"]
Eref = -np.trace(Kv[1:5, 1:5])
assert abs(Eparts.sum() - Eref) < 3e-7
assert abs(2*energy_paw(val, one, ds['g']) - Eref) < 3e-7
print(f"valence Ex, both spins: local {Eparts[0]:.6f} proj {Eparts[1]:.6f} 1c {Eparts[2]:.6f} Ha")
print(f"valence Ex PAW {Eparts.sum():.6f} Ha = {Eparts.sum()*HA_EV:.4f} eV; pyscf {Eref:.6f} Ha")
print("all good")
```

Printed output:

```
Model tests (complex orbitals, f = 1, 0.7, 0.35)
finite-difference element -0.13296669-0.12301275i Ha, error 1.9e-15 Ha
hermiticity defect 6.9e-18 Ha; dK change on extending past rc 5.6e-16 Ha
in span: |element| 0.064548 Ha, gap to T+VT 6.9e-18 Ha, L=0 only 1.41e-04 Ha
off span: gap at amplitude 0.3 8.251e-04 Ha, gap(2e-3)/gap(1e-3) 1.9931
off span: change with shape g 1.797e-04 Ha
function difference: max outside 1.4e-17, norm inside 0.0120 (a.u.)
max potential of delta outside: all L 9.3e-18 Ha, L=0 2.80e-03 Ha
Ne RHF/cc-pVQZ total energy -128.543470 Ha; rc 1.3 bohr; partial waves 13
partial-wave orbital energies s,s',p,p',d (Ha): -1.9293 0.9356 -0.8490 0.8089 1.9978
2s-2s pair: pseudo norm 0.949799 e, compensation charge 0.050201 e
2s-2s pair: q00 0.014161, local -0.972519 Ha, D 0.059282 Ha
2s-2s pair: K1 0.850514 Ha, K1~ 0.860442 Ha, sum of parts -1.021873 Ha
<2s|2s> g~cut^3: local -1.394858 proj -0.173647 1c -0.052329 sum -1.620834 Ha
<2s|2s> g~cut^1: local -1.369565 proj -0.135816 1c -0.115454 sum -1.620834 Ha
<2s|2s> L=0 only: local -1.306743 proj -0.059282 1c -0.237967 sum -1.603991 Ha
<2s|2s> pyscf valence -1.620834 Ha; core: sphere -0.103334, pyscf -0.103334 Ha
<2p|2p> g~cut^3: local -0.782738 proj -0.435288 1c -0.121419 sum -1.339444 Ha
<2p|2p> g~cut^1: local -0.758165 proj -0.369025 1c -0.212255 sum -1.339444 Ha
<2p|2p> L=0 only: local -0.733052 proj -0.369369 1c -0.227099 sum -1.329520 Ha
<2p|2p> pyscf valence -1.339444 Ha; core: sphere -0.048728, pyscf -0.048734 Ha
<d|d> g~cut^3: local -0.179401 proj -0.009558 1c -0.003545 sum -0.192504 Ha
<d|d> g~cut^1: local -0.178189 proj -0.007879 1c -0.006437 sum -0.192504 Ha
<d|d> L=0 only: local -0.170830 proj -0.000000 1c -0.016861 sum -0.187691 Ha
<d|d> pyscf valence -0.192504 Ha; core: sphere -0.000205, pyscf -0.000205 Ha
<s'|2s> g~cut^3: local -0.256997 proj -0.010351 1c -0.020151 sum -0.287499 Ha
<s'|2s> g~cut^1: local -0.243010 proj -0.002239 1c -0.042250 sum -0.287499 Ha
<s'|2s> L=0 only: local -0.240463 proj 0.031000 1c -0.089381 sum -0.298844 Ha
<s'|2s> pyscf valence -0.287499 Ha; core: sphere -0.054457, pyscf -0.054457 Ha
1s norm beyond rc 3.00e-07 e
valence Ex, both spins: local -3.743072 proj -1.479511 1c -0.416585 Ha
valence Ex PAW -5.639168 Ha = -153.4496 eV; pyscf -5.639168 Ha
all good
```
